# First-order intervalley and optical phonon scattering when symmetry forbids constant coupling: test program

```python
"""First-order (symmetry-forbidden) phonon scattering in parabolic valleys.

Result under test, averaged over the initial energy shell:
  W1 = sqrt(2) Z D1^2 md^1.5 ma n sqrt(Ef) (E+Ef) / (pi rho hbar^5 w)
  W0 = Z D0^2 md^1.5 n sqrt(Ef) / (sqrt(2) pi rho hbar^3 w)
E, Ef : initial and final energy above the valley minima, Ef = E +- hbar w
n     : N for absorption, N+1 for emission (N = Bose occupation)
md, ma: geometric and arithmetic mean of the three valley masses
Z     : number of final valleys;  rho: mass density;  w: phonon frequency
D0    : zero-order coupling (energy/length);  D1: first-order (energy)
The first-order matrix element is D1*|q|, q = k' - k, where k and k' are
measured from their own valley minima. SI units are used internally.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import kv

hbar, m0, eV, kB = const.hbar, const.m_e, const.e, const.k
meV = 1e-3 * eV
T = 300.0
kT = kB * T
ABS, EMI = +1, -1


def make_model(masses, phonon_meV, Z):
    m = np.array(masses) * m0
    e_ph = phonon_meV * meV
    return SimpleNamespace(m=m, md=np.prod(m) ** (1 / 3), ma=m.mean(),
                           e_ph=e_ph, w=e_ph / hbar, Z=Z, rho=2500.0,
                           N=1 / np.expm1(e_ph / kT), D1=4.0 * eV,
                           D0=5e9 * eV)


def occupation(p, process):
    return p.N if process == ABS else p.N + 1


def rate0(p, E, process):
    Ef = E + process * p.e_ph
    if Ef <= 0:
        return 0.0
    return (p.Z * p.D0**2 * p.md**1.5 * occupation(p, process) * np.sqrt(Ef)
            / (np.sqrt(2) * np.pi * p.rho * hbar**3 * p.w))


def rate1(p, E, process):
    Ef = E + process * p.e_ph
    if Ef <= 0:
        return 0.0
    return (np.sqrt(2) * p.Z * p.D1**2 * p.md**1.5 * p.ma
            * occupation(p, process) * np.sqrt(Ef) * (E + Ef)
            / (np.pi * p.rho * hbar**5 * p.w))


def rate1_at_k(p, k, E, process):
    """First-order rate for one initial wave vector, not shell averaged."""
    Ef = E + process * p.e_ph
    factor = np.dot(k, k) + 2 * p.ma * Ef / hbar**2
    return rate0(p, E, process) * (p.D1 / p.D0)**2 * factor


def golden_sum(p, k, E, process, final_masses, order, momentum_loss=False):
    """Golden rule summed on a k' grid; Gaussian replaces the delta function."""
    Ef = E + process * p.e_ph
    sigma = 0.03 * Ef
    s = np.linspace(-1.2, 1.2, 121)
    axes = [s * np.sqrt(2 * m * Ef) / hbar for m in final_masses]
    x, y, z = axes[0][:, None, None], axes[1][None, :, None], axes[2][None, None, :]
    energy = hbar**2 / 2 * (x**2 / final_masses[0] + y**2 / final_masses[1]
                            + z**2 / final_masses[2])
    weight = np.exp(-((energy - Ef) / sigma)**2 / 2) / (sigma * np.sqrt(2 * np.pi))
    if order == 0:
        weight = weight * p.D0**2
    else:
        weight = weight * p.D1**2 * ((x - k[0])**2 + (y - k[1])**2 + (z - k[2])**2)
    if momentum_loss:
        weight = weight * (1 - (x * k[0] + y * k[1] + z * k[2]) / np.dot(k, k))
    cell = np.prod([a[1] - a[0] for a in axes]) / (2 * np.pi)**3
    phonon = hbar * occupation(p, process) / (2 * p.rho * p.w)
    return p.Z * 2 * np.pi / hbar * phonon * cell * weight.sum()


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


inter = make_model([0.2, 0.2, 0.9], 20.0, 4)   # initial long axis along z
optic = make_model([0.3, 0.3, 0.3], 60.0, 1)
final_m = inter.m[[2, 0, 1]]                   # final long axis along x
E_ref = 100 * meV

# Phonon factor from a numerically diagonalized oscillator (hbar=m=w=1).
xg = np.linspace(-12, 12, 601)
h = xg[1] - xg[0]
H = (np.diag(1 / h**2 + xg**2 / 2) - np.diag(np.full(600, 0.5 / h**2), 1)
     - np.diag(np.full(600, 0.5 / h**2), -1))
states = np.linalg.eigh(H)[1][:, :32]
X2 = (states.T @ (xg[:, None] * states))**2
pop = np.exp(-np.arange(31) * inter.e_ph / kT)
pop /= pop.sum()
down = sum(pop[n] * X2[n - 1, n] for n in range(1, 31))
up = sum(pop[n] * X2[n + 1, n] for n in range(31))
assert close(down, inter.N / 2, 2e-3)
assert close(up, (inter.N + 1) / 2, 2e-3)

# Diatomic chain: odd optical mode, band minimum at an inversion centre.
sites = 2000
j = np.arange(sites)


def bloch(n):
    k = 2 * np.pi * n / sites
    hop = -2 * np.cos(k)
    c = np.linalg.eigh(np.array([[0.7, hop], [hop, -0.7]]))[1][:, 0]
    c = c * np.sign(c[0])
    return c[j % 2] * np.exp(1j * k * j) / np.sqrt(sites)


def chain_element(nf, ni):
    u = (-1.0)**j * np.exp(2j * np.pi * (nf - ni) * j / sites)
    psi = bloch(ni)
    right, left = np.roll(u, -1), np.roll(u, 1)
    v_psi = (0.5 * (right - left) * psi + 0.8 * (right - u) * np.roll(psi, -1)
             + 0.8 * (u - left) * np.roll(psi, 1))
    return np.vdot(bloch(nf), v_psi)


assert abs(chain_element(0, 0)) < 1e-10
pairs = [(3, 0), (6, 3), (1, -2), (0, 5), (-4, 2)]
slopes = np.array([chain_element(f, i) / (2 * np.pi * (f - i) / sites)
                   for f, i in pairs])
assert abs(slopes[0]) > 0.1
assert np.max(abs(slopes - slopes[0])) < 1e-2 * abs(slopes[0])

# General linear coupling b.k' - a.k: separate weights for k^2 and k'^2.
directions = np.vstack([np.eye(3), -np.eye(3)])  # exact for quadratic forms
a_vec, b_vec, ki, kf = np.array([1.0, 0.4, -0.3]), np.array([0.2, -1.5, 0.6]), 1.3, 0.8
mean_sq = np.mean([(b_vec @ (kf * d2) - a_vec @ (ki * d1))**2
                   for d1 in directions for d2 in directions])
assert close(mean_sq, (a_vec @ a_vec * ki**2 + b_vec @ b_vec * kf**2) / 3, 1e-12)

# Rates from the golden-rule sum; tolerance covers the finite Gaussian width.
k_shell = directions * np.sqrt(2 * inter.m * E_ref) / hbar
summed = {}
for process in (ABS, EMI):
    zero = golden_sum(inter, k_shell[0], E_ref, process, final_m, 0)
    assert close(zero, rate0(inter, E_ref, process), 1e-3)
    each = [golden_sum(inter, k, E_ref, process, final_m, 1) for k in k_shell]
    for k, value in zip(k_shell, each):
        assert close(value, rate1_at_k(inter, k, E_ref, process), 1e-3)
    summed[process] = np.mean(each)
    assert close(summed[process], rate1(inter, E_ref, process), 1e-3)

# Optical scattering in one isotropic valley, with momentum loss.
k_opt = np.array([0.6, 0.0, 0.8]) * np.sqrt(2 * optic.ma * E_ref) / hbar
loss_factor = {}
for process in (ABS, EMI):
    Ef = E_ref + process * optic.e_ph
    loss_factor[process] = 1 + 2 * Ef / (3 * (E_ref + Ef))
    total = golden_sum(optic, k_opt, E_ref, process, optic.m, 1)
    loss = golden_sum(optic, k_opt, E_ref, process, optic.m, 1, True)
    loss0 = golden_sum(optic, k_opt, E_ref, process, optic.m, 0, True)
    assert close(total, rate1(optic, E_ref, process), 1e-3)
    assert close(loss, loss_factor[process] * rate1(optic, E_ref, process), 2e-3)
    assert close(loss0, rate0(optic, E_ref, process), 1e-3)

# Detailed balance between absorption at E and emission at E + hbar w.
for E in np.array([3.0, 40.0, 150.0]) * meV:
    E_up = E + inter.e_ph
    forward = np.sqrt(E) * np.exp(-E / kT) * rate1(inter, E, ABS)
    backward = np.sqrt(E_up) * np.exp(-E_up / kT) * rate1(inter, E_up, EMI)
    assert close(forward, backward, 1e-10)


# Maxwell averages by quadrature against the Bessel-function ratio.
def thermal_mean(rate, p):
    def integrand(x, process):
        return np.sqrt(x) * np.exp(-x) * rate(p, x * kT, process) / 1e12
    start = p.e_ph / kT
    top = (quad(integrand, 0, 50, args=(ABS,), limit=200)[0]
           + quad(integrand, start, 50, args=(EMI,), limit=200)[0])
    return 1e12 * top / quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 50)[0]


mean0, mean1 = thermal_mean(rate0, inter), thermal_mean(rate1, inter)
slope = 2 * inter.ma * inter.D1**2 / (hbar * inter.D0)**2
z_th = inter.e_ph / (2 * kT)
bessel_energy = inter.e_ph * kv(2, z_th) / kv(1, z_th)
assert close(mean1 / mean0, slope * bessel_energy, 1e-5)

equal_sum = 1 / slope
for process in (ABS, EMI):
    E_equal = (equal_sum - process * inter.e_ph) / 2
    assert close(rate1(inter, E_equal, process), rate0(inter, E_equal, process), 1e-10)

# Printed numbers; all rates are in units of 10^12 per second.
print("INTERVALLEY MODEL (rates in 10^12 1/s)")
print(f"temperature = {T:.0f} K, kT = {kT/meV:.3f} meV")
print("valley masses =", np.round(inter.m / m0, 3), "m0")
print(f"geometric mean mass md = {inter.md/m0:.4f} m0")
print(f"arithmetic mean mass ma = {inter.ma/m0:.4f} m0")
print(f"phonon energy = {inter.e_ph/meV:.1f} meV, N = {inter.N:.4f}")
print(f"final valleys Z = {inter.Z}, density = {inter.rho:.0f} kg/m^3")
print(f"D1 = {inter.D1/eV:.1f} eV, D0 = {inter.D0/eV:.2e} eV/m")
print(f"slope of W1/W0 against E+Ef = {slope*eV:.4f} per eV")
print(f"E+Ef at which W1 = W0: {equal_sum/meV:.2f} meV")
print(f"  E there, absorption = {(equal_sum-inter.e_ph)/2/meV:.2f} meV")
print(f"  E there, emission = {(equal_sum+inter.e_ph)/2/meV:.2f} meV")
for E_m in (10, 50, 100, 200):
    for process, name in ((ABS, "absorption"), (EMI, "emission")):
        E = E_m * meV
        Ef = E + process * inter.e_ph
        if Ef <= 0:
            print(f"E = {E_m} meV, {name}: below threshold, no rate")
            continue
        w0, w1 = rate0(inter, E, process), rate1(inter, E, process)
        print(f"E = {E_m} meV, {name}: E+Ef = {(E+Ef)/meV:.0f} meV, "
              f"W0 = {w0/1e12:.4f}, W1 = {w1/1e12:.4f}, W1/W0 = {w1/w0:.4f}")
print(f"direct sum, W1 absorption at 100 meV = {summed[ABS]/1e12:.4f}")
print(f"direct sum, W1 emission at 100 meV = {summed[EMI]/1e12:.4f}")
w_long = rate1_at_k(inter, k_shell[2], E_ref, ABS)
w_short = rate1_at_k(inter, k_shell[0], E_ref, ABS)
print(f"W1 absorption at 100 meV, k on long axis = {w_long/1e12:.4f}")
print(f"W1 absorption at 100 meV, k on short axis = {w_short/1e12:.4f}")
q_rms = np.sqrt(2 * inter.ma * (2 * E_ref + inter.e_ph)) / hbar
print(f"rms q, absorption at 100 meV = {q_rms*1e-9:.4f} 1/nm")
print(f"thermal mean W0 (both processes) = {mean0/1e12:.4f}")
print(f"thermal mean W1 (both processes) = {mean1/1e12:.4f}")
print(f"ratio of thermal means = {mean1/mean0:.4f}")
print(f"z = {z_th:.4f}, hbar w K2/K1 = {bessel_energy/meV:.2f} meV")
print("OPTICAL MODEL, ONE ISOTROPIC VALLEY (rates in 10^12 1/s)")
print(f"mass = {optic.ma/m0:.2f} m0, phonon energy = {optic.e_ph/meV:.1f} meV")
print(f"N = {optic.N:.4f}, Z = {optic.Z}, D1 = {optic.D1/eV:.1f} eV")
print(f"density = {optic.rho:.0f} kg/m^3, E = {E_ref/meV:.0f} meV")
for process, name in ((ABS, "absorption"), (EMI, "emission")):
    w1 = rate1(optic, E_ref, process)
    print(f"{name}: W1 = {w1/1e12:.4f}, momentum-loss factor = "
          f"{loss_factor[process]:.4f}, loss rate = {w1*loss_factor[process]/1e12:.4f}")
print("CHAIN TEST")
print(f"|element| at q = 0: {abs(chain_element(0, 0)):.1e} (model units)")
print(f"|element|/|q|, smallest = {abs(slopes).min():.5f} (model units)")
print(f"|element|/|q|, largest = {abs(slopes).max():.5f} (model units)")
print("finished without a failed check")
```

Printed output:

```
INTERVALLEY MODEL (rates in 10^12 1/s)
temperature = 300 K, kT = 25.852 meV
valley masses = [0.2 0.2 0.9] m0
geometric mean mass md = 0.3302 m0
arithmetic mean mass ma = 0.4333 m0
phonon energy = 20.0 meV, N = 0.8564
final valleys Z = 4, density = 2500 kg/m^3
D1 = 4.0 eV, D0 = 5.00e+09 eV/m
slope of W1/W0 against E+Ef = 7.2791 per eV
E+Ef at which W1 = W0: 137.38 meV
  E there, absorption = 58.69 meV
  E there, emission = 78.69 meV
E = 10 meV, absorption: E+Ef = 40 meV, W0 = 0.0635, W1 = 0.0185, W1/W0 = 0.2912
E = 10 meV, emission: below threshold, no rate
E = 50 meV, absorption: E+Ef = 120 meV, W0 = 0.0970, W1 = 0.0848, W1/W0 = 0.8735
E = 50 meV, emission: E+Ef = 80 meV, W0 = 0.1377, W1 = 0.0802, W1/W0 = 0.5823
E = 100 meV, absorption: E+Ef = 220 meV, W0 = 0.1270, W1 = 0.2034, W1/W0 = 1.6014
E = 100 meV, emission: E+Ef = 180 meV, W0 = 0.2248, W1 = 0.2946, W1/W0 = 1.3102
E = 200 meV, absorption: E+Ef = 420 meV, W0 = 0.1720, W1 = 0.5259, W1/W0 = 3.0572
E = 200 meV, emission: E+Ef = 380 meV, W0 = 0.3373, W1 = 0.9329, W1/W0 = 2.7661
direct sum, W1 absorption at 100 meV = 0.2035
direct sum, W1 emission at 100 meV = 0.2946
W1 absorption at 100 meV, k on long axis = 0.3030
W1 absorption at 100 meV, k on short axis = 0.1537
rms q, absorption at 100 meV = 1.5818 1/nm
thermal mean W0 (both processes) = 0.1723
thermal mean W1 (both processes) = 0.1423
ratio of thermal means = 0.8260
z = 0.3868, hbar w K2/K1 = 113.47 meV
OPTICAL MODEL, ONE ISOTROPIC VALLEY (rates in 10^12 1/s)
mass = 0.30 m0, phonon energy = 60.0 meV
N = 0.1089, Z = 1, D1 = 4.0 eV
density = 2500 kg/m^3, E = 100 meV
absorption: W1 = 0.0018, momentum-loss factor = 1.4103, loss rate = 0.0025
emission: W1 = 0.0048, momentum-loss factor = 1.1905, loss rate = 0.0058
CHAIN TEST
|element| at q = 0: 0.0e+00 (model units)
|element|/|q|, smallest = 0.16518 (model units)
|element|/|q|, largest = 0.16524 (model units)
finished without a failed check
```
